# Wafer Warming by Alumina Fluorination: Slow-Release Limit and First Correction: a numerical check

```python
"""Heat of fluorinating 0.5 angstrom of alumina and the warming of a wafer.

Result under test: Al2O3 + 6 HF -> 2 AlF3 + 3 H2O(gas) on one wafer face
releases q = rho*d*|dH|/M < 0.1 mJ/cm2 for d = 0.5 angstrom, and an isolated
silicon wafer of thickness L warms by q/(rho_si*c*L) < 1 mK.
rho: oxide density, M: molar mass, dH: reaction enthalpy, c: specific heat.
SI units inside; 1 J/m2 = 0.1 mJ/cm2. Material data are rough typical values.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

kB, NA, R, eV = const.k, const.N_A, const.R, const.e
MJ_CM2 = 0.1                      # J/m2 -> mJ/cm2

# ---- inputs ----
depth = 0.5e-10                   # m of oxide converted per cycle
rho_film, rho_dense = 3000.0, 4000.0          # kg/m3
M_oxide = (2 * 26.982 + 3 * 15.999) * 1e-3    # kg/mol
T_wafer, T_room = 573.0, 300.0    # K
names = ["Al2O3", "HF", "AlF3", "H2O"]
H_form = np.array([-1680.0, -270.0, -1510.0, -240.0])   # kJ/mol, 298 K
H_round = 5.0                     # kJ/mol, rounding error of each entry
Cp = np.array([100.0, 29.0, 90.0, 35.0])      # J/(mol K), mean 298-573 K
H_amorphous = 50.0                # kJ/mol, allowance for amorphous oxide
H_vap = 44.0                      # kJ/mol, condensation of water near room temperature
L, rho_si, k_si = 775e-6, 2330.0, 65.0        # m, kg/m3, W/(m K)
c_hot, c_room = 850.0, 710.0      # J/(kg K) at 573 K and 300 K
P_HF = 0.1 * const.torr           # Pa
m_HF = 20.006 * const.atomic_mass
emissivity = 0.7
E_ads = 0.7 * eV                  # J per retained HF molecule
dose_time = 1.0                   # s

# ---- stoichiometry from conservation of Al, O, H, F ----
composition = sp.Matrix([[2, 0, 1, 0], [3, 0, 0, 1],
                         [0, 1, 0, 2], [0, 1, 3, 0]])
null = composition.nullspace()
assert len(null) == 1
nu = np.array([float(x) for x in -null[0] / null[0][0]])
assert np.allclose(nu, [-1, -6, 2, 3])

# ---- reaction enthalpy and its worst rounding error ----
dH = float(nu @ H_form)
released = -dH
worst_released = released + H_round * np.abs(nu).sum()
corners = [-(nu @ (H_form + H_round * np.array(s)))
           for s in product([-1, 1], repeat=4)]
assert abs(max(corners) - worst_released) < 1e-9
kirchhoff = float(nu @ Cp) * (T_wafer - 298.0) / 1000.0
assert abs(kirchhoff) < 0.02 * released

# ---- amount per area; dense oxide checked by counting in the crystal ----
def moles_per_area(rho):
    return rho * depth / M_oxide

a_cell, c_cell = 0.476e-9, 1.30e-9            # corundum, 6 units per cell
cell_volume = np.sqrt(3) / 2 * a_cell**2 * c_cell
counted = 6 / cell_volume * depth
assert abs(counted / (moles_per_area(rho_dense) * NA) - 1) < 0.02

def heat(rho, kJ_per_mol):
    return moles_per_area(rho) * kJ_per_mol * 1e3       # J/m2

q = heat(rho_film, released)
q_film_worst = heat(rho_film, worst_released + H_amorphous)
q_dense = heat(rho_dense, released)
q_dense_worst = heat(rho_dense, worst_released)
q_film_wet = heat(rho_film, released + 3 * H_vap)
q_dense_wet = heat(rho_dense, released + 3 * H_vap)
for value in (q, q_film_worst, q_dense, q_dense_worst):
    assert value * MJ_CM2 < 0.1
assert q_dense_wet * MJ_CM2 > 0.1   # vapour condition is needed
depth_limit = depth * 0.1 / (q * MJ_CM2)

# ---- silicon specific heat against the Debye model (640 K) ----
def debye_specific_heat(T, theta=640.0):
    f = lambda x: x**4 * np.exp(x) / np.expm1(x)**2
    return 9 * R * (T / theta)**3 * quad(f, 0, theta / T)[0] / 28.086e-3

debye_hot, debye_room = debye_specific_heat(T_wafer), debye_specific_heat(T_room)
assert abs(debye_hot / c_hot - 1) < 0.05
assert abs(debye_room / c_room - 1) < 0.05

# ---- warming of the isolated wafer ----
C_hot, C_room = rho_si * c_hot * L, rho_si * c_room * L   # J/(m2 K)
dT = q / C_hot
dT_room = q / C_room
dT_worst = max(q_film_worst, q_dense_worst) / C_room
assert max(dT, dT_room, dT_worst) < 1e-3

# ---- silicon face temperature for constant release over a finite time;
# the thermal resistance of the oxide film is neglected ----
alpha = k_si / (rho_si * c_hot)
t_diff = L**2 / alpha
n = np.arange(1, 4001)

def face_peak(tau):
    tail = np.sum(np.exp(-(n * np.pi)**2 * tau / t_diff) / n**2)
    return dT + q * L / (k_si * tau) * (1 / 3 - 2 / np.pi**2 * tail)

# independent finite-volume slab with insulated faces, exact in time
cells, tau_test = 200, 5e-3
dx = L / cells
lap = (np.diag(-2.0 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
       + np.diag(np.ones(cells - 1), -1))
lap[0, 0] = lap[-1, -1] = -1.0
rate, modes = np.linalg.eigh(alpha / dx**2 * lap)
source = np.zeros(cells)
source[0] = q / tau_test / (rho_si * c_hot * dx)
slow = np.abs(rate) < 1.0
safe = np.where(slow, 1.0, rate)
gain = np.where(slow, tau_test, np.expm1(safe * tau_test) / safe)
amplitude = gain * (modes.T @ source)
front = (modes @ amplitude)[0] + q / tau_test * dx / (2 * k_si)
assert abs(front / face_peak(tau_test) - 1) < 2e-3
later = modes @ (np.exp(np.where(slow, 0.0, rate) * 3 * t_diff) * amplitude)
assert np.max(np.abs(later / dT - 1)) < 1e-4   # uniform at q/C
tau_limit = brentq(lambda t: face_peak(t) - 1e-3, 1e-5, 1.0)
face_excess = face_peak(dose_time) - dT

# ---- arrival of HF: flux and energy checked by velocity integrals ----
flux = P_HF / np.sqrt(2 * np.pi * m_HF * kB * T_wafer)   # 1/(m2 s)
mean_vz = quad(lambda v: v * np.exp(-v**2 / 2), 0, 40)[0] / np.sqrt(2 * np.pi)
flux_integral = P_HF / (kB * T_wafer) * np.sqrt(kB * T_wafer / m_HF) * mean_vz
assert abs(flux_integral / flux - 1) < 1e-6
weight = lambda v: v**3 * np.exp(-v**2 / 2)
E_trans = (quad(lambda v: v**2 / 2 * weight(v), 0, 40)[0]
           / quad(weight, 0, 40)[0])
assert abs(E_trans - 2) < 1e-6                 # in units of kB*T
HF_needed = 6 * moles_per_area(rho_film) * NA
tau_min = HF_needed / flux
peak_min = face_peak(tau_min)
half_space = 2 * q / np.sqrt(np.pi * tau_min * k_si * rho_si * c_hot)
assert abs(half_space / peak_min - 1) < 0.01
assert peak_min > 1e-3                         # release-time condition matters
gas_heat = flux * 3 * kB * 1.0 * dose_time     # J/m2 for 1 K mismatch, free-molecular upper limit for HF alone
assert gas_heat > q

# ---- radiation: linear law against the full fourth-power cooling ----
t_rad = C_hot / (8 * emissivity * const.sigma * T_wafer**3)
cooling = quad(lambda u: C_hot / (2 * emissivity * const.sigma
               * ((T_wafer + u)**4 - T_wafer**4)), np.exp(-1), 1.0)[0]
assert abs(cooling / t_rad - 1) < 0.01

# ---- retained HF ----
q_ads = 1e18 * E_ads                           # one molecule per nm2
ads_limit = (0.1 / MJ_CM2 - q) / E_ads * 1e-18

def show(label, value, unit, fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}")

print("coefficients:", ", ".join(f"{s} {v:+.0f}" for s, v in zip(names, nu)))
print("formation enthalpies (kJ/mol):",
      ", ".join(f"{s} {h:.0f}" for s, h in zip(names, H_form)))
show("oxide depth per cycle", depth * 1e10, "angstrom")
show("film density", rho_film / 1e3, "g/cm3", ".1f")
show("dense oxide density", rho_dense / 1e3, "g/cm3", ".1f")
show("molar mass of Al2O3", M_oxide * 1e3, "g/mol", ".2f")
show("reaction enthalpy", dH, "kJ/mol", ".0f")
show("largest heat within rounding", worst_released, "kJ/mol", ".0f")
show("enthalpy shift 298 to 573 K", kirchhoff, "kJ/mol", ".1f")
show("amorphous allowance", H_amorphous, "kJ/mol", ".0f")
show("heat of condensation of water near room temperature", H_vap, "kJ/mol", ".0f")
show("Al2O3 converted", moles_per_area(rho_film) * 1e-4, "mol/cm2", ".3e")
show("formula units converted", moles_per_area(rho_film) * NA * 1e-4, "1/cm2", ".2e")
show("dense oxide, from density", moles_per_area(rho_dense) * NA * 1e-4, "1/cm2", ".3e")
show("dense oxide, from crystal cell", counted * 1e-4, "1/cm2", ".3e")
show("HEAT RELEASED, ALD film", q * MJ_CM2, "mJ/cm2", ".4f")
show("upper bound, ALD film", q_film_worst * MJ_CM2, "mJ/cm2", ".4f")
show("heat, dense oxide", q_dense * MJ_CM2, "mJ/cm2", ".4f")
show("upper bound, dense oxide", q_dense_worst * MJ_CM2, "mJ/cm2", ".4f")
show("ALD film, water condensed", q_film_wet * MJ_CM2, "mJ/cm2", ".4f")
show("dense oxide, water condensed", q_dense_wet * MJ_CM2, "mJ/cm2", ".4f")
show("film depth giving 0.1 mJ/cm2", depth_limit * 1e10, "angstrom", ".2f")
show("wafer thickness", L * 1e6, "um", ".0f")
show("silicon density", rho_si / 1e3, "g/cm3", ".2f")
show("silicon specific heat, 573 K", c_hot / 1e3, "J/(g K)", ".2f")
show("Debye value, 573 K", debye_hot / 1e3, "J/(g K)", ".3f")
show("silicon specific heat, 300 K", c_room / 1e3, "J/(g K)", ".2f")
show("Debye value, 300 K", debye_room / 1e3, "J/(g K)", ".3f")
show("wafer heat capacity, 573 K", C_hot * 1e-4, "J/(cm2 K)", ".4f")
show("wafer heat capacity, 300 K", C_room * 1e-4, "J/(cm2 K)", ".4f")
show("WARMING at 573 K", dT * 1e3, "mK", ".3f")
show("warming at 300 K", dT_room * 1e3, "mK", ".3f")
show("upper bound of warming, 300 K", dT_worst * 1e3, "mK", ".3f")
show("both faces coated, 573 K", 2 * dT * 1e3, "mK", ".3f")
show("100 cycles, no heat loss", 100 * dT * 1e3, "mK", ".1f")
show("silicon conductivity, 573 K", k_si, "W/(m K)", ".0f")
show("thermal diffusivity", alpha * 1e4, "cm2/s", ".3f")
show("diffusion time L^2/alpha", t_diff * 1e3, "ms", ".1f")
show("face above mean, 1 s release", face_excess * 1e6, "uK", ".2f")
show("face peak, 5 ms, series", face_peak(tau_test) * 1e3, "mK", ".4f")
show("face peak, 5 ms, finite volume", front * 1e3, "mK", ".4f")
show("release time for 1 mK face peak", tau_limit * 1e3, "ms", ".2f")
show("HF pressure", P_HF / const.torr, "Torr", ".1f")
show("HF arrival rate", flux * 1e-4, "1/(cm2 s)", ".2e")
show("HF consumed", HF_needed * 1e-4, "1/cm2", ".2e")
show("release time if every arriving HF reacts", tau_min * 1e6, "us", ".1f")
show("silicon face peak at that release time", peak_min * 1e3, "mK", ".1f")
show("free-molecular upper limit of heat from HF gas alone, 1 K mismatch for 1 s", gas_heat * MJ_CM2, "mJ/cm2", ".2f")
show("that upper limit over reaction heat", gas_heat / q, "(ratio)", ".0f")
show("emissivity", emissivity, "(none)", ".1f")
show("radiative cooling time", t_rad, "s", ".1f")
show("adsorption energy of HF", E_ads / eV, "eV", ".1f")
show("heat of 1 retained HF per nm2", q_ads * MJ_CM2, "mJ/cm2", ".4f")
show("retained HF reaching 0.1 mJ/cm2", ads_limit, "1/nm2", ".1f")
print("verified")
```

Running it gives:

```
coefficients: Al2O3 -1, HF -6, AlF3 +2, H2O +3
formation enthalpies (kJ/mol): Al2O3 -1680, HF -270, AlF3 -1510, H2O -240
oxide depth per cycle: 0.5 angstrom
film density: 3.0 g/cm3
dense oxide density: 4.0 g/cm3
molar mass of Al2O3: 101.96 g/mol
reaction enthalpy: -440 kJ/mol
largest heat within rounding: 500 kJ/mol
enthalpy shift 298 to 573 K: 3.0 kJ/mol
amorphous allowance: 50 kJ/mol
heat of condensation of water near room temperature: 44 kJ/mol
Al2O3 converted: 1.471e-10 mol/cm2
formula units converted: 8.86e+13 1/cm2
dense oxide, from density: 1.181e+14 1/cm2
dense oxide, from crystal cell: 1.176e+14 1/cm2
HEAT RELEASED, ALD film: 0.0647 mJ/cm2
upper bound, ALD film: 0.0809 mJ/cm2
heat, dense oxide: 0.0863 mJ/cm2
upper bound, dense oxide: 0.0981 mJ/cm2
ALD film, water condensed: 0.0841 mJ/cm2
dense oxide, water condensed: 0.1122 mJ/cm2
film depth giving 0.1 mJ/cm2: 0.77 angstrom
wafer thickness: 775 um
silicon density: 2.33 g/cm3
silicon specific heat, 573 K: 0.85 J/(g K)
Debye value, 573 K: 0.835 J/(g K)
silicon specific heat, 300 K: 0.71 J/(g K)
Debye value, 300 K: 0.715 J/(g K)
wafer heat capacity, 573 K: 0.1535 J/(cm2 K)
wafer heat capacity, 300 K: 0.1282 J/(cm2 K)
WARMING at 573 K: 0.422 mK
warming at 300 K: 0.505 mK
upper bound of warming, 300 K: 0.765 mK
both faces coated, 573 K: 0.843 mK
100 cycles, no heat loss: 42.2 mK
silicon conductivity, 573 K: 65 W/(m K)
thermal diffusivity: 0.328 cm2/s
diffusion time L^2/alpha: 18.3 ms
face above mean, 1 s release: 2.57 uK
face peak, 5 ms, series: 0.9152 mK
face peak, 5 ms, finite volume: 0.9152 mK
release time for 1 mK face peak: 4.16 ms
HF pressure: 0.1 Torr
HF arrival rate: 3.28e+19 1/(cm2 s)
HF consumed: 5.32e+14 1/cm2
release time if every arriving HF reacts: 16.2 us
silicon face peak at that release time: 16.0 mK
free-molecular upper limit of heat from HF gas alone, 1 K mismatch for 1 s: 1.36 mJ/cm2
that upper limit over reaction heat: 21 (ratio)
emissivity: 0.7 (none)
radiative cooling time: 25.7 s
adsorption energy of HF: 0.7 eV
heat of 1 retained HF per nm2: 0.0112 mJ/cm2
retained HF reaching 0.1 mJ/cm2: 3.1 1/nm2
verified
```
